**Chiral rotation of a Dirac mass phase**

The rotation $\psi=e^{-i\theta\gamma_5/2}\chi$ removes a constant phase $\theta$ from the mass term $mc^2\beta e^{i\theta\gamma_5}$; a varying phase leaves the axial potential $A^5_\mu=\tfrac12\partial_\mu\theta$. Here $\psi$ and $\chi$ are the original and rotated spinors, $m$ is the mass, and $\beta$ and $\gamma_5$ are Dirac matrices. The program asserts the operator identity symbolically for arbitrary $\theta(t,\mathbf r)$ and electromagnetic potentials. It also diagonalizes the original Hamiltonian in plane waves and asserts agreement with the rotated one for a constant and for a nonlinear periodic phase. The comparison uses the 24 levels nearest zero energy. In the nonlinear case the largest difference among them is about $2\times10^{-14}\,mc^2$ with half the gradient, but 0.45 and 0.34 $mc^2$ with no gradient and with the full gradient. Further assertions cover the massless case, the antiperiodic $\chi$ on a ring with three windings, and the gap and nodes for $\theta=Qz$. For the electron mass, the output gives a gap of 0.511 MeV at $\hbar Q/(mc)=1$ and nodes at $|p_z|=0.383$ MeV/$c$ at $\hbar Q/(mc)=2.5$.

## Verification by program

```python
"""Chiral rotation of a Dirac mass term with phase theta.

Result under test: with psi = exp(-i theta gamma5/2) chi, the Hamiltonian
  H_theta = c alpha.(p - q A/c) + q Phi + m c^2 beta exp(i theta gamma5)
becomes
  c alpha.(p - q A/c) + q Phi + m c^2 beta
     - (hbar c/2) Sigma.grad(theta) - (hbar/2) gamma5 d(theta)/dt.
Constant theta therefore disappears; a variable theta acts as an axial
vector potential equal to half its gradient.
Numerical work uses energy unit m c^2 and length unit hbar/(m c).
Q is the slope of a linear phase theta = Q z, and b = hbar c Q/2.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

# Dirac matrices in the chiral representation
pauli = [sp.Matrix([[0, 1], [1, 0]]),
         sp.Matrix([[0, -sp.I], [sp.I, 0]]),
         sp.Matrix([[1, 0], [0, -1]])]
zero2, one2 = sp.zeros(2), sp.eye(2)


def blocks(a, b, c, d):
    return sp.Matrix(sp.BlockMatrix([[a, b], [c, d]]))


beta = blocks(zero2, one2, one2, zero2)
gammas = [blocks(zero2, s, -s, zero2) for s in pauli]
gamma5 = sp.I * beta * gammas[0] * gammas[1] * gammas[2]
alpha = [beta * g for g in gammas]
sigma4 = [blocks(s, zero2, zero2, s) for s in pauli]
assert gamma5 * gamma5 == sp.eye(4)
assert beta * gamma5 + gamma5 * beta == sp.zeros(4)
for a, s in zip(alpha, sigma4):
    assert a * gamma5 == s and a * gamma5 == gamma5 * a

# Symbolic operator identity for arbitrary fields and phase
t, x, y, z = sp.symbols("t x y z", real=True)
hbar, c, m, q = sp.symbols("hbar c m q", positive=True)
space = (x, y, z)
event = (t, x, y, z)
theta = sp.Function("theta", real=True)(*event)
phi = sp.Function("Phi", real=True)(*event)
vec_a = [sp.Function("A" + n, real=True)(*event) for n in "xyz"]
chi = sp.Matrix([sp.Function("chi%d" % i)(*event) for i in range(4)])


def chiral_exp(angle):
    return sp.diag(*[sp.exp(sp.I * angle * gamma5[i, i])
                     for i in range(4)])


def dirac_operator(spinor, mass_matrix):
    """(H - i hbar d/dt) acting on a spinor."""
    out = (q * phi * spinor + m * c**2 * mass_matrix * spinor
           - sp.I * hbar * spinor.diff(t))
    for a, coordinate, component in zip(alpha, space, vec_a):
        out += c * a * (-sp.I * hbar * spinor.diff(coordinate)
                        - q * component * spinor / c)
    return out


original = chiral_exp(theta / 2) * dirac_operator(
    chiral_exp(-theta / 2) * chi, beta * chiral_exp(theta))
rotated = dirac_operator(chi, beta)
rotated -= hbar / 2 * theta.diff(t) * gamma5 * chi
for s, coordinate in zip(sigma4, space):
    rotated -= hbar * c / 2 * theta.diff(coordinate) * s * chi
residual = (original - rotated).applyfunc(
    lambda e: sp.simplify(sp.expand(e)))
assert residual == sp.zeros(4, 1)


# Plane-wave diagonalization on a periodic interval along z
def numeric(matrix):
    return np.array(matrix.tolist(), dtype=complex)


BETA, G5 = numeric(beta), numeric(gamma5)
AX, AZ, SZ = numeric(alpha[0]), numeric(alpha[2]), numeric(sigma4[2])
ONE = np.eye(4)
RIGHT, LEFT = (ONE + G5) / 2, (ONE - G5) / 2
GRID = 256
fraction = np.arange(GRID) / GRID


def levels(length, terms, p_perp=0.0, bloch=0.0, nmax=30):
    """Energies of alpha.p plus local terms (samples, spin matrix)."""
    n = np.arange(-nmax, nmax + 1)
    k = 2 * np.pi * n / length + bloch
    ham = np.kron(np.diag(k), AZ) + p_perp * np.kron(np.eye(len(n)), AX)
    for samples, matrix in terms:
        coefficient = np.fft.fft(samples) / GRID
        local = coefficient[(n[:, None] - n[None, :]) % GRID]
        ham = ham + np.kron(local, matrix)
    assert np.allclose(ham, ham.conj().T, atol=1e-12)
    return np.linalg.eigvalsh(ham)


def phased_mass(angle):
    return [(np.exp(1j * angle), BETA @ RIGHT),
            (np.exp(-1j * angle), BETA @ LEFT)]


def near_zero(energies, count=12):
    e = np.sort(energies)
    return np.concatenate([e[e < 0][-count:], e[e > 0][:count]])


def deviation(first, second):
    return np.max(np.abs(near_zero(first) - near_zero(second)))


ring, p_perp = 6.0, 0.4
u = 2 * np.pi * fraction
uniform = np.ones(GRID)
scalar = [(0.3 * np.cos(u + 0.7), ONE)]
plain_mass = [(uniform, BETA)]

# Constant phase in a scalar potential
constant_angle = 1.1
reference = levels(ring, scalar + plain_mass, p_perp)
constant_case = levels(
    ring, scalar + phased_mass(constant_angle * uniform), p_perp)
error_constant = deviation(reference, constant_case)
assert error_constant < 1e-10

# Nonlinear periodic phase, with incorrect axial strengths as controls
angle = 1.3 * np.sin(u) + 0.5 * np.cos(2 * u)
slope = 2 * np.pi / ring * (1.3 * np.cos(u) - np.sin(2 * u))
variable_case = levels(ring, scalar + phased_mass(angle), p_perp)
errors = {}
for factor in (0.0, 0.5, 1.0):
    trial = levels(ring, scalar + plain_mass
                   + [(-factor * slope, SZ)], p_perp)
    errors[factor] = deviation(variable_case, trial)
assert errors[0.5] < 1e-8
assert errors[0.0] > 1e-2 and errors[1.0] > 1e-2

# Without mass a periodic gradient leaves the free levels unchanged
massless = levels(ring, [(-0.5 * slope, SZ)], p_perp)
free_k = 2 * np.pi * np.arange(-30, 31) / ring
free_e = np.repeat(np.sqrt(p_perp**2 + free_k**2), 2)
error_massless = deviation(massless, np.concatenate([-free_e, free_e]))
assert error_massless < 1e-8


# Linear phase winding three times around a ring
def helical_energies(k, b, transverse):
    eps = np.sqrt(k**2 + 1)
    positive = np.concatenate([
        np.sqrt(transverse**2 + (eps + sign * b)**2)
        for sign in (-1, 1)])
    return np.concatenate([-positive, positive])


winding, q_large = 3, 2.5
helix_length = 2 * np.pi * winding / q_large
helix = levels(helix_length, phased_mass(winding * u), p_perp, nmax=40)
integers = np.arange(-60, 61)
k_anti = 2 * np.pi * (integers + 0.5) / helix_length
k_periodic = 2 * np.pi * integers / helix_length
formula = helical_energies(k_anti, q_large / 2, p_perp)
error_anti = deviation(helix, formula)
error_periodic = deviation(
    helix, helical_energies(k_periodic, q_large / 2, p_perp))
assert error_anti < 1e-9 and error_periodic > 1e-2


# Gap and nodes from the original Hamiltonian
def scan(q_value):
    bloch = np.linspace(-q_value / 2, q_value / 2, 101)
    smallest = np.array([
        np.min(np.abs(levels(2 * np.pi / q_value, phased_mass(u),
                             bloch=k, nmax=6))) for k in bloch])
    return bloch, smallest


q_small = 1.0
b_small, b_large = q_small / 2, q_large / 2
_, smallest_small = scan(q_small)
gap_small = 2 * smallest_small.min()
assert abs(gap_small - 2 * (1 - b_small)) < 1e-10
bloch_large, smallest_large = scan(q_large)
gap_large = 2 * smallest_large.min()
nodes = bloch_large[smallest_large < 1e-9]
node_k = np.sqrt(b_large**2 - 1)
expected_nodes = np.sort([node_k - b_large, b_large - node_k])
assert gap_large < 1e-10 and len(nodes) == 2
assert np.allclose(nodes, expected_nodes, atol=1e-10)

# Physical scales for a model particle with the electron mass
mev = 1e6 * const.e
rest = const.m_e * const.c**2 / mev
compton = const.hbar / (const.m_e * const.c) * 1e15

print("Symbolic identity, nonzero residual components:",
      sum(entry != 0 for entry in residual))
print("Tests in units of m c^2 and hbar/(m c):")
print(f"ring length = {ring:.1f}, c p_perp = {p_perp:.1f}")
print(f"constant theta = {constant_angle:.1f} rad")
print(f"constant theta, max level difference = {error_constant:.1e}")
print("variable theta = 1.3 sin u + 0.5 cos 2u, u = 2 pi z/L")
for factor, error in errors.items():
    print(f"axial factor {factor:.1f}: max level error = {error:.3e}")
print(f"massless case, max level error = {error_massless:.1e}")
print(f"ring with {winding} windings, length = {helix_length:.5f}")
print(f"antiperiodic chi, max level error = {error_anti:.1e}")
print(f"periodic chi, max level error = {error_periodic:.5f}")
print("lowest positive levels, diagonalization:",
      np.round(helix[helix > 0][:6], 6))
print("lowest positive levels, formula:        ",
      np.round(np.sort(formula[formula > 0])[:6], 6))
print("Worked example, electron mass:")
print(f"rest energy = {rest:.6f} MeV")
print(f"reduced Compton length = {compton:.4f} fm")
for name, q_value, b_value, gap in (
        ("gapped", q_small, b_small, gap_small),
        ("gapless", q_large, b_large, gap_large)):
    print(f"{name}: Q hbar/(m c) = {q_value:.2f}")
    print(f"  Q = {q_value / compton:.7f} 1/fm")
    print(f"  phase period = {2 * np.pi * compton / q_value:.3f} fm")
    print(f"  b/(m c^2) = {b_value:.3f}")
    print(f"  b = {b_value * rest:.6f} MeV")
    print(f"  gap/(m c^2) from diagonalization = {abs(gap):.6f}")
    print(f"  gap = {abs(gap) * rest:.6f} MeV")
print(f"rotated-frame node: |p_z|/(m c) = {node_k:.6f}")
print(f"rotated-frame node: |p_z| = {node_k * rest:.6f} MeV/c")
print("original-frame Bloch nodes / (m c):", np.round(nodes, 6))
print(f"node gamma5=+1 momentum/(m c) = {node_k - b_large:.6f}")
print(f"node gamma5=-1 momentum/(m c) = {node_k + b_large:.6f}")
print("all tests passed")
```

Output:

```
Symbolic identity, nonzero residual components: 0
Tests in units of m c^2 and hbar/(m c):
ring length = 6.0, c p_perp = 0.4
constant theta = 1.1 rad
constant theta, max level difference = 2.6e-14
variable theta = 1.3 sin u + 0.5 cos 2u, u = 2 pi z/L
axial factor 0.0: max level error = 4.462e-01
axial factor 0.5: max level error = 2.420e-14
axial factor 1.0: max level error = 3.438e-01
massless case, max level error = 1.3e-14
ring with 3 windings, length = 7.53982
antiperiodic chi, max level error = 2.3e-14
periodic chi, max level error = 0.38923
lowest positive levels, diagonalization: [0.433333 0.433333 0.532022 0.532022 1.133807 1.133807]
lowest positive levels, formula:         [0.433333 0.433333 0.532022 0.532022 1.133807 1.133807]
Worked example, electron mass:
rest energy = 0.510999 MeV
reduced Compton length = 386.1593 fm
gapped: Q hbar/(m c) = 1.00
  Q = 0.0025896 1/fm
  phase period = 2426.310 fm
  b/(m c^2) = 0.500
  b = 0.255499 MeV
  gap/(m c^2) from diagonalization = 1.000000
  gap = 0.510999 MeV
gapless: Q hbar/(m c) = 2.50
  Q = 0.0064740 1/fm
  phase period = 970.524 fm
  b/(m c^2) = 1.250
  b = 0.638749 MeV
  gap/(m c^2) from diagonalization = 0.000000
  gap = 0.000000 MeV
rotated-frame node: |p_z|/(m c) = 0.750000
rotated-frame node: |p_z| = 0.383249 MeV/c
original-frame Bloch nodes / (m c): [-0.5  0.5]
node gamma5=+1 momentum/(m c) = -0.500000
node gamma5=-1 momentum/(m c) = 2.000000
all tests passed
```
